# Appendix: Depletion along a thin film coupled to a gate

## Geometry, conventions and result

A silicon-on-insulator drift region is modelled as an n-type film of thickness $t_s$ and uniform donor density $N$. It lies on an oxide of thickness $t_{ox}$, and below the oxide is a conducting substrate that acts as a gate. The coordinate $x$ runs along the film from the metallurgical junction at $x=0$ into the n side. The coordinate $y$ runs upward from the film–oxide interface at $y=0$, so the film occupies $0<y<t_s$ and the oxide $-t_{ox}<y<0$. The permittivities are $\varepsilon_s$ in the film and $\varepsilon_{ox}$ in the oxide, and $q$ is the positive elementary charge.

The p side, at $x<0$, is doped so heavily that its potential is uniform; it is the zero of potential. The undepleted n film is at potential $V>0$, so $V$ is the full junction drop, built-in potential plus reverse bias. The gate is tied to the p side and has the same electrostatic potential, $V_g=0$; any work-function difference is taken as zero. The oxide and its interfaces carry no fixed charge, and the normal field vanishes at the top surface $y=t_s$.

Two quantities set the scales of length and voltage:

$$\lambda=\sqrt{\frac{\varepsilon_s t_s t_{ox}}{\varepsilon_{ox}}},\qquad V_p=\frac{qNt_st_{ox}}{\varepsilon_{ox}}=\frac{qN\lambda^2}{\varepsilon_s}.$$

For $0<V<V_p$ the depletion region reaches from the junction to $x=x_d$, where

$$\boxed{\cosh\frac{x_d}{\lambda}=\frac{V_p}{V_p-V}}$$

## First derivation: parabolic profile and differential equation

**Step 1: the vertical profile.** For $0<x<x_d$ the film is depleted through its whole thickness, and its potential obeys

$$\frac{\partial^2\phi}{\partial x^2}+\frac{\partial^2\phi}{\partial y^2}=-\frac{qN}{\varepsilon_s}.$$

The dependence on $y$ is approximated by a parabola, $\phi(x,y)=u(x)+c_1(x)\,y+c_2(x)\,y^2$, where $u$ is the potential at the film–oxide interface.

Two conditions fix the coefficients. The field in the oxide is taken as vertical and uniform across the oxide, so continuity of the normal displacement at $y=0$ gives

$$\varepsilon_s c_1=\varepsilon_{ox}\frac{u-V_g}{t_{ox}}.$$

The vanishing normal field at the top gives $c_1+2c_2t_s=0$. Hence

$$2c_2=-\frac{c_1}{t_s}=-\frac{\varepsilon_{ox}(u-V_g)}{\varepsilon_st_st_{ox}}=-\frac{u-V_g}{\lambda^2}.$$

**Step 2: the equation along the film.** At $y=0$ Poisson's equation reads $u''+2c_2=-qN/\varepsilon_s$, which is

$$u''-\frac{u-V_g}{\lambda^2}=-\frac{qN}{\varepsilon_s}.$$

With $V_g=0$ and $qN/\varepsilon_s=V_p/\lambda^2$ this becomes $u''=(u-V_p)/\lambda^2$.

**Step 3: the end conditions.** At the junction $u(0)=0$. For $x>x_d$ the film still holds electrons and its potential is constant along $x$. The potential drop across the film thickness is left out there, so the interface is also at $V$. The plane $x=x_d$ carries no surface charge, so potential and lateral field are continuous:

$$u(x_d)=V,\qquad u'(x_d)=0.$$

These are three conditions for a second-order equation. The third one determines the unknown length $x_d$.

**Step 4: the solution.** The function $u-V_p$ satisfies a homogeneous equation whose solutions are hyperbolic sines and cosines. The two conditions at $x_d$ select

$$u(x)=V_p-(V_p-V)\cosh\frac{x_d-x}{\lambda}.$$

Setting $u(0)=0$ gives $(V_p-V)\cosh(x_d/\lambda)=V_p$, which is the result.

**Step 5: the film beyond the edge.** For $x>x_d$ let $n_s$ be the number of electrons per unit area. Gauss's law across the film gives $\varepsilon_{ox}V/t_{ox}=q(Nt_s-n_s)$, or

$$n_s=Nt_s\left(1-\frac{V}{V_p}\right).$$

The electron sheet is present for $V<V_p$ and vanishes at $V=V_p$. The whole film is then depleted, in agreement with the divergence of $x_d$ at that voltage.

## Second derivation: minimum of an energy functional

This route replaces the differential equation by a minimum principle. The vanishing of the lateral field at the edge is then an outcome.

**Step 1: the minimum principle.** Let $\rho_D$ be the donor charge density, equal to $qN$ in the film and zero in the oxide. For a trial potential $\psi$ define, per unit length perpendicular to the $xy$ plane,

$$J[\psi]=\int\left(\frac{\varepsilon}{2}|\nabla\psi|^2-\rho_D\psi\right)dx\,dy.$$

The trial potentials take the prescribed values on the p side and the gate, agree with the true potential at a distant end plane, and satisfy $\psi\le V$ in the film.

Let $\phi$ be the true potential. Electrons of density $n\ge0$ reside where $\phi=V$, and elsewhere in the film $\phi<V$ and $n=0$. With $\eta=\psi-\phi$, integration by parts and Poisson's equation with charge density $\rho_D-qn$ give

$$J[\psi]-J[\phi]=\int\frac{\varepsilon}{2}|\nabla\eta|^2\,dx\,dy-\int qn\,\eta\,dx\,dy.$$

Where $n>0$ one has $\phi=V$, hence $\eta\le0$. Both contributions are therefore non-negative, and the true potential minimises $J$ under the constraint $\psi\le V$.

**Step 2: reduction to one dimension.** The minimum is now sought among potentials that are uniform across the film, $\psi=\phi(x)$, and linear across the oxide, $\psi=\phi(x)(1+y/t_{ox})$. From here on $\phi(x)$ denotes this one-dimensional function. Integration over $y$ gives

$$J=\int\left[\frac{\varepsilon_st_s}{2}\phi'^2+\frac{\varepsilon_{ox}t_{ox}}{6}\phi'^2+\frac{\varepsilon_{ox}}{2t_{ox}}\phi^2-qNt_s\phi\right]dx.$$

The second term is the energy of the lateral field in the oxide. It is dropped here, and its effect is worked out in the last section.

**Step 3: the excess energy.** Write $C=\varepsilon_{ox}/t_{ox}$, so that $qNt_s=CV_p$ and $\varepsilon_st_s=C\lambda^2$. Subtracting from the integrand its constant value at $\phi=V$ does not change the minimiser. The potential-dependent part becomes

$$\frac C2\left[(V_p-\phi)^2-(V_p-V)^2\right]=\frac C2P(\phi)^2,\qquad P(\phi)=\sqrt{(V-\phi)(2V_p-V-\phi)}.$$

For $\phi\le V<V_p$ both factors under the root are non-negative. The excess energy is

$$\Delta J=\frac{C}{2}\int_0^\infty\left(\lambda^2\phi'^2+P^2\right)dx.$$

**Step 4: completing the square.** Since $\phi$ goes from $0$ at the junction to $V$ far away,

$$\Delta J=\frac{C\lambda^2}{2}\int_0^\infty\left(\phi'-\frac{P}{\lambda}\right)^2dx+C\lambda\int_0^VP(\phi)\,d\phi.$$

The last integral depends on the end values alone. The minimum is thus reached when the square vanishes everywhere:

$$\phi'=\frac{P(\phi)}{\lambda}.$$

The potential rises from zero until it reaches $V$. It cannot exceed $V$, and it cannot fall again because $\phi'\ge0$. At $\phi=V$ one has $P=0$, so the lateral field vanishes at the edge.

**Step 5: the length.** The distance needed to reach $V$ is

$$x_d=\lambda\int_0^V\frac{d\phi}{\sqrt{(V-\phi)(2V_p-V-\phi)}}.$$

The substitution $\phi=V-\tau^2$ removes the singularity at the upper limit:

$$x_d=2\lambda\int_0^{\sqrt V}\frac{d\tau}{\sqrt{2(V_p-V)+\tau^2}}=2\lambda\,\operatorname{arsinh}\sqrt{\frac{V}{2(V_p-V)}}.$$

With $\cosh2a=1+2\sinh^2a$ this gives

$$\cosh\frac{x_d}{\lambda}=1+\frac{V}{V_p-V}=\frac{V_p}{V_p-V},$$

the same result as before.

## Limits, field and charge

**Small voltage.** Let $z=x_d/\lambda$. The result can be written $V/V_p=1-1/\cosh z$, and expansion gives

$$\frac{V}{V_p}=\frac{z^2}{2}-\frac{5z^4}{24}+\dots$$

To leading order $x_d=\sqrt{2\varepsilon_sV/(qN)}\equiv x_b$. This is the depth of a one-sided bulk junction, and both $t_s$ and $t_{ox}$ have cancelled. The next order gives

$$x_d=x_b\left(1+\frac{5V}{12V_p}+\dots\right).$$

**Approach to whole-film depletion.** As $V\to V_p$ the hyperbolic cosine tends to half an exponential, so

$$x_d\simeq\lambda\ln\frac{2V_p}{V_p-V}.$$

The divergence is logarithmic. In a film of finite length the depletion edge reaches the far end at a voltage below $V_p$.

**Peak lateral field.** At the junction the field has magnitude

$$E_0=\phi'(0)=\frac{P(0)}{\lambda}=\frac{\sqrt{V(2V_p-V)}}{\lambda}.$$

The one-sided bulk junction has $\sqrt{2VV_p}/\lambda$ at the same $V$ and $N$. The gate therefore lowers the peak field by the factor $\sqrt{1-V/(2V_p)}$.

**Where the donor charge is balanced.** The lateral flux through the junction balances the fraction

$$\frac{\varepsilon_st_sE_0}{qNt_sx_d}=\frac{\tanh z}{z}$$

of the donor charge in $0<x<x_d$. The remaining fraction, $1-\tanh z/z$, is balanced by charge on the gate. This sharing is what lengthens the depletion region and lowers the peak field.

**Numbers for a model drift region.** The oxide is 2 µm thick. The other parameters are assumed: a film thickness of 1.5 µm, a donor density of 5 × 10¹⁵ cm⁻³, and relative permittivities of 12 for the film and 4 for the oxide. They give $\lambda$ = 3.00 µm and $V_p$ = 67.9 V.

| $V$ (V) | $x_d$ (µm) | $x_b$ (µm) | $E_0$ (V/µm) | Donor charge balanced through the junction (%) |
|---|---|---|---|---|
| 5 | 1.19 | 1.15 | 8.52 | 95.1 |
| 30 | 3.56 | 2.82 | 18.8 | 69.9 |
| 60 | 8.54 | 3.99 | 22.5 | 34.9 |

In the last row the depletion region is more than twice as long as in the bulk junction.

## What each route assumes

**Common premises.** Both routes use uniform doping, a p side at uniform potential, a charge-free oxide, a gate at the potential of the p side, and no normal field at the top surface. Both use the depletion approximation: electrons are absent where the potential is below $V$. The formula applies for $0<V<V_p$ in a film longer than $x_d$.

**The first route** assumes a parabolic profile in the film and a vertical field in the oxide. It also imposes continuity of the lateral field at an abrupt edge. Its parabola allows for a potential drop across the film, but its condition $u(x_d)=V$ leaves that drop out.

The size of this omission follows from the film far beyond the edge. There a layer of height $w\le t_s$ above the oxide is depleted. The interface potential is $u_b=qNwt_{ox}/\varepsilon_{ox}$, and the drop in the film is $V-u_b=qNw^2/(2\varepsilon_s)$. Therefore

$$\frac{V-u_b}{u_b}=\frac{\varepsilon_{ox}w}{2\varepsilon_st_{ox}}\le\delta,\qquad\delta=\frac{\varepsilon_{ox}t_s}{2\varepsilon_st_{ox}}.$$

With the drop included, the film far from the junction is fully depleted at $V=V_p(1+\delta)$. The model drift region has $\delta$ = 0.125.

**The second route** assumes a uniform potential across the film and a linear one across the oxide, and it drops the lateral-field energy of the oxide. It needs no condition on the lateral field at the edge. If the dropped term is kept, the coefficient of $\phi'^2$ grows and the rest of the derivation is unchanged. The result then keeps its form with $\lambda^2$ replaced by $\lambda^2+t_{ox}^2/3$.

**A two-dimensional check of the length.** Two potentials with the same charge and the same gate voltage differ by a solution of Laplace's equation. In the depleted stack such a solution can decay as $e^{-\kappa x}$, with the profile $\cos\kappa(t_s-y)$ in the film and one proportional to $\sin\kappa(y+t_{ox})$ in the oxide. Continuity of potential and normal displacement at $y=0$ requires

$$\tan(\kappa t_s)\tan(\kappa t_{ox})=\frac{\varepsilon_{ox}}{\varepsilon_s}.$$

For small arguments this gives $\kappa=1/\lambda$. The next order gives

$$\frac1{\kappa^2}\simeq\lambda^2+\frac{t_s^2+t_{ox}^2}{3}.$$

The term in $t_{ox}^2$ is the one found from the energy of the lateral oxide field. For the model drift region the smallest positive root gives $1/\kappa$ = 3.32 µm, against $\lambda$ = 3.00 µm.

The relative correction to $\lambda^2$ at this order is

$$\frac{t_s^2+t_{ox}^2}{3\lambda^2}=\frac{\varepsilon_{ox}}{3\varepsilon_s}\left(\frac{t_s}{t_{ox}}+\frac{t_{ox}}{t_s}\right)\ge\frac{2\varepsilon_{ox}}{3\varepsilon_s},$$

with equality at $t_s=t_{ox}$. On an oxide of given thickness, thinning the film below $t_{ox}$ makes this correction larger, because the lateral field in the oxide gains weight. The reduction to one dimension thus rests on a small ratio $\varepsilon_{ox}/\varepsilon_s$ together with film and oxide thicknesses that are not too unequal.